**Question: Why do energy bands ignore the multiples of π in the phase shifts?**

I am looking at a simple metal line, modelled as an fcc crystal of muffin-tin wells. Each well is deep enough to bind core levels, so its phase shifts contain multiples of π. Yet I am told that the bands follow from a plane-wave determinant with a weak form factor whenever the phase shifts, reduced modulo π, are small. Where does this form factor come from, and where do the multiples of π go? I would like two derivations that do not lean on each other, and a list of what each one assumes.

**Answer**

**Conventions and result**

The potential is spherical inside non-overlapping spheres of radius R, one per cell of volume Ω, and zero between them. The energy is E = ħ²κ²/2μ with κ > 0, where μ is the electron mass. I divide the Schrödinger equation by ħ²/2μ, so potentials and Γ below are inverse squared lengths. With lengths in Bohr radii their values are energies in rydbergs.

The Bloch vector is q. The plane waves have wave vectors k = q + g and k' = q + g', with g and g' reciprocal lattice vectors. P_l is the Legendre polynomial of the cosine of the angle between k and k'. L stands for the pair (l, m), and Y_L is an orthonormal spherical harmonic.

The spherical Bessel functions are j_l and n_l, with n_0(x) = −cos x / x. D denotes the derivative with respect to the argument, so that

j_l Dn_l − n_l Dj_l = 1/x².

At the sphere and just outside it, the radial solution is proportional to

u_l(r) = cos η_l j_l(κr) − sin η_l n_l(κr).

This defines the phase shift η_l. A second angle η'_l (the prime is part of its name) is defined by

cot η'_l = cot η_l − n_l(κR)/j_l(κR).

The claim is that the bands are the energies at which

(k² − κ²) v_k + Σ_k' Γ(k,k') v_k' = 0   (1)

has a non-zero solution v, where

Γ(k,k') = −(4π/κΩ) Σ_l (2l+1) tan η'_l j_l(kR) j_l(k'R) P_l / j_l(κR)².   (2)

In other words, the determinant of (k² − κ²)δ_kk' + Γ(k,k') vanishes. Multiply Γ by ħ²/2μ to obtain an energy.

**Derivation 1: replace each well by a shell**

The idea is to change the wave function inside the spheres without changing it outside.

Step 1. Let λ_l be the logarithmic derivative (du_l/dr)/u_l at r = R. At a fixed energy, the region outside the spheres receives no other information about the well.

Step 2. Remove the well. Put on the sphere surface an operator W that acts on each angular component separately, as β_l δ(r − R). Inside the sphere, the regular solution is now proportional to j_l(κr), with logarithmic derivative κ Dj_l(κR)/j_l(κR). Integrating the radial equation across the shell shows that the slope jumps by β_l times the amplitude. The slope outside agrees with that of the original well if

β_l = λ_l − κ Dj_l(κR)/j_l(κR).   (3)

Step 3. The two crystals have the same bands. Given a Bloch solution ψ of the original crystal, keep it outside. Inside, replace each component by the multiple of j_l(κr) that has the same value at R. The new function φ is continuous, has the slope jumps of (3), and therefore solves the shell problem at the same energy. The reverse replacement turns φ back into ψ. Neither function can vanish everywhere outside while being non-zero inside, because value and slope would then both vanish at R in the original problem.

Step 4. Express β_l through the phase shift. Insert u_l into (3) and put both terms over a common denominator. With all Bessel functions taken at κR,

κ Dj_l/j_l − λ_l = κ sin η_l (j_l Dn_l − n_l Dj_l) / (j_l u_l(R)) = sin η_l / (κR² j_l u_l(R)).

Dividing numerator and denominator by sin η_l gives

sin η_l / (j_l u_l(R)) = 1 / (j_l² cot η_l − j_l n_l) = tan η'_l / j_l².

Hence

β_l = −tan η'_l / (κR² j_l(κR)²).   (4)

Step 5. Take the matrix element between plane waves. Use

exp(ik·r) = 4π Σ_L i^l j_l(kr) Y_L(r̂) Y_L*(k̂).

The surface integral over the shell picks out equal L on both sides:

Γ(k,k') = ((4π)²R²/Ω) Σ_L β_l j_l(kR) j_l(k'R) Y_L(k̂) Y_L*(k̂').

The addition theorem, Σ_m Y_L(k̂) Y_L*(k̂') = (2l+1)P_l/4π, turns this into

Γ(k,k') = (4πR²/Ω) Σ_l (2l+1) β_l j_l(kR) j_l(k'R) P_l.   (5)

Inserting (4) gives (2). Expanding φ = Σ_k v_k exp(ik·r) in the shell equation −∇²φ + Wφ = κ²φ gives (1).

**Derivation 2: scattered waves and the lattice Green function**

This route uses no substitute potential. It starts with the waves between the spheres and reaches plane waves at the end.

Step 1. Define the lattice Green function

G(r,r') = (1/Ω) Σ_k exp(ik·(r − r')) / (κ² − k²).

In one cell it obeys (∇² + κ²)G = δ(r − r'). Take r inside the sphere and apply Green's theorem to G and ψ over the part of the cell outside the sphere. Contributions from opposite cell faces cancel by the Bloch condition. The delta function lies outside the integration region, so

∮ [G ∂ψ/∂r' − ψ ∂G/∂r'] dS' = 0 on r' = R.   (6)

Step 2. Split G into the standing free wave and a remainder. The free part is

−cos(κ|r − r'|) / (4π|r − r'|) = κ Σ_L j_l(κr) n_l(κr') Y_L(r̂) Y_L*(r̂') for r < r'.

The remainder is a regular solution of the free wave equation in both variables, since r − r' reaches no lattice vector other than zero. Therefore

G = Σ_LL' j_l(κr) Y_L(r̂) [κ n_l(κr') δ_LL' + A_LL' j_l'(κr')] Y_L'*(r̂').   (7)

Here l' belongs to L'. The numbers A_LL' depend on the lattice, q and κ, and not on the well.

Step 3. On the sphere write ψ = Σ_L c_L u_l(r) Y_L(r̂). The surface integral needs two Wronskians at x = κR:

j_l Du_l − u_l Dj_l = −sin η_l / x²,
n_l Du_l − u_l Dn_l = −cos η_l / x².

Equation (6) must hold for each L and each r < R. It becomes

κ cos η_l c_L + Σ_L' A_LL' sin η_l' c_L' = 0.   (8)

With x_L = c_L sin η_l, and for channels with sin η_l ≠ 0, this is

κ cot η_l x_L + Σ_L' A_LL' x_L' = 0.   (9)

A channel with sin η_l = 0 has x_L = 0 and sends no wave to the others. Its c_L then follows from (8).

Step 4. Find A_LL' in reciprocal space. Define

b_L(k) = 4π i^l j_l(kR) Y_L*(k̂) / (√Ω j_l(κR)).

Project both forms of G on Y_L and Y_L', and let r and r' tend to R. Equating the projections gives

A_LL' = −κ [n_l(κR)/j_l(κR)] δ_LL' + Σ_k b_L(k) b_L'(k)* / (κ² − k²).   (10)

Inserting this into (9) combines the two diagonal terms into cot η'_l:

κ cot η'_l x_L + Σ_k b_L(k) Σ_L' b_L'(k)* x_L' / (κ² − k²) = 0.   (11)

The shift from η_l to η'_l thus removes the free standing wave contained in the reciprocal lattice sum.

Step 5. Exchange angular momenta for plane waves. Define

v_k = Σ_L b_L(k)* x_L / (κ² − k²).

Equation (11) then reads x_L = −(tan η'_l/κ) Σ_k' b_L(k') v_k'. Put this back into the definition of v_k:

(k² − κ²) v_k − Σ_k' [Σ_L b_L(k)* (tan η'_l/κ) b_L(k')] v_k' = 0.

This is (1), with

Γ(k,k') = −(1/κ) Σ_L tan η'_l b_L(k)* b_L(k').

The addition theorem again gives (2). If v vanished for all k, then x_L and, by (8), all c_L would vanish. A non-zero band state therefore gives a non-zero v.

**Where the multiples of π go**

The well enters (2) through cot η_l, and cot(η_l + nπ) = cot η_l for every integer n. Adding nπ to a phase shift at the energy considered leaves η'_l modulo π, Γ and the determinant unchanged.

The connection with core levels is Levinson's theorem. For a finite-range well without a zero-energy resonance or bound state at threshold, and with η_l → 0 at high energy, η_l tends to n_l π as κ → 0, where n_l is the number of bound levels for each m. Write η_l = n_l π + δ_l, so that δ_l is the reduced phase shift. For small δ_l,

tan η'_l = δ_l + [n_l(κR)/j_l(κR)] δ_l² + terms of third order.

In this expansion n_l(κR) is the Bessel function, not the number of levels. To first order, Γ is linear in the reduced phase shifts, however many core levels the well has.

**A check of sign and prefactor**

Let the well U(r) = (2μ/ħ²) V(r) be weak and without bound levels. The first Born approximation gives η_l = −κ ∫ U(r) j_l(κr)² r² dr. Take |k| = |k'| = κ and Q = |k − k'|. Since Σ_l (2l+1) j_l(κr)² P_l = sin(Qr)/(Qr), equation (2) becomes

Γ = (4π/Ω) ∫ U(r) [sin(Qr)/(Qr)] r² dr.

This is the Fourier component of the potential itself, with the correct sign: an attractive well has Γ < 0 in the forward direction.

**Numbers for a model metal line**

Take an fcc crystal with an assumed cube edge of 4.0 Å and an assumed sphere radius of 1.35 Å. The wells are assumed to bind two s levels, one p level for each m, and no d level. The reduced phase shifts are assumed to be 0.05, 0.10 and 0.01 for l = 0, 1 and 2, constant over the energies used, and zero for higher l.

At the centre of the hexagonal zone face, the waves k and −k are degenerate, with k = π√3/a = 1.36 Å⁻¹. For κ = k:

l = 0: η_0 = 6.33, tan η'_0 = 0.0507
l = 1: η_1 = 3.24, tan η'_1 = 0.0908
l = 2: η_2 = 0.0100, tan η'_2 = 0.00953

Multiplied by ħ²/2μ, the form factors are Γ(k,k) = −0.816 eV and Γ(k,−k) = 0.383 eV.

Now keep these two waves in (1). Their sum and difference decouple:

κ² = k² + Γ(k,k) ± Γ(k,−k).

Because P_l(−1) = (−1)^l, the plus sign involves even l and the minus sign odd l. With κ = k inside Γ, the gap is 2|Γ(k,−k)| = 0.766 eV. Solving each equation with the κ dependence of Γ retained puts the odd state at 5.66 eV and the even state at 6.60 eV above the interstitial potential. The gap of the two-wave model is then 0.949 eV.

The s channel also shows the loss of 2π explicitly. For a square well with interior wave number K, the s-wave matching condition is

K cot(KR) = κ cot(κR + η_0).

At κ = k, a depth of 0.336 eV gives η_0 = 0.05, and a depth of 124 eV gives η_0 = 2π + 0.05. A square well of depth ħ²K_0²/2μ binds n s levels when K_0R lies between (n − 1/2)π and (n + 1/2)π. The shallow well therefore binds none and the deep well two. Their s-wave terms in Γ are equal at this energy.

**What each derivation assumes**

Both derivations assume:

- one electron in a periodic potential, without spin-orbit coupling;
- spherical wells that do not overlap, and a constant potential between them;
- κ > 0, j_l(κR) ≠ 0, and a finite tan η'_l, which means u_l(R) ≠ 0.

Derivation 1 also assumes that the potential may depend on l and on energy. The shell strength β_l must be evaluated at the energy being sought, so (1) is solved self-consistently in κ. The shell reproduces the wave function outside the spheres, while the original wave function inside has to be restored from the well.

Derivation 2 also assumes that κ² differs from every k², because G has poles there. I took a finite number of channels with sin η_l ≠ 0, so that the sums over L and k can be exchanged. It needs no substitute potential: the well enters through the amplitudes of the waves it scatters.

The loss of the multiples of π needs no further assumption in either derivation. It compares phase shifts at one energy. Two wells that agree modulo π at that energy need not agree at another, and their bands coincide over an energy range if the phase shifts agree modulo π throughout that range.